SPACE-CHARGE RESISTANCE OF AN AVALANCHING READ DIODE
A guided chain of seven problems

A diode in avalanche breakdown carries current through a fully depleted layer. The moving carriers are charged, so they reshape the field that drives them. This guide follows that effect from the ionisation condition to a resistance in ohms. At each line marked PREDICT, cover the text below it and commit to an answer before reading on.

CONVENTIONS AND MODEL

The depleted layer runs from a p⁺ contact at x = 0 to an n⁺ contact at x = W. Reverse bias makes the n⁺ side positive, so the electric field points towards −x. Let F(x) be its magnitude. Then

V = ∫ F dx, taken from 0 to W,

is the total potential drop across the layer: the applied reverse bias plus the built-in potential. The built-in potential is taken as independent of current, so it does not affect the slope dV/dI.

J is the magnitude of the current density, uniform over the area A, and I = J A. The permittivity is ε = ε_r ε0, and q is the positive elementary charge. With charge density ρ, Poisson's equation for the magnitude F reads

dF/dx = −ρ/ε.

The minus sign comes from the field pointing towards −x.

The name Read diode here means the following layer sequence:

- an undoped avalanche zone, 0 < x < x_a;
- a thin sheet of ionised donors at x = x_a, with N_s donors per unit area;
- an undoped drift region, x_a < x < W.

Five premises hold throughout:

(a) Impact ionisation is confined to the avalanche zone.
(b) Electrons cross the drift region at the saturation velocity v_s, whatever the local field there. Diffusion and recombination are left out.
(c) The contacts end the field in charge sheets at x = 0 and x = W, so W does not depend on current.
(d) The current is steady and the temperature is fixed.
(e) Mobile charge inside the avalanche zone is left out of Poisson's equation. Problem 5 puts it back.


PROBLEM 1. What fixes the field in the avalanche zone?

Let α(F) be the number of electron-hole pairs that one carrier creates per unit length of path. Take it to be equal for electrons and holes, and to rise smoothly and strictly with F. A small electron current density J_s enters at x = 0, and no holes enter at x = x_a. Relate α to J, and find the field when J is much larger than J_s.

PREDICT: to carry twice the avalanche current, must the zone have a much stronger field?

Solution

By premise (e) the field is uniform in the zone, and so is α. Electrons move towards +x and holes towards −x. Write J_n and J_p for the magnitudes of their current densities. In steady state J_n + J_p = J at every x. Both carriers create pairs, so the electron current grows as

dJ_n/dx = α (J_n + J_p) = α J.

Integrate across the zone:

J_n(x_a) − J_n(0) = α J x_a.

No holes enter at x_a, so J_n(x_a) = J. At the other end J_n(0) = J_s. Therefore

α x_a = 1 − J_s/J, or J = J_s / (1 − α x_a).

A count by generations gives the same answer. An entering electron crosses the full width x_a and creates α x_a pairs on average. In each new pair, the electron travels x_a − x and the hole travels x, again x_a in total. Each generation is therefore α x_a times the previous one, and for α x_a < 1

J = J_s [1 + α x_a + (α x_a)² + ...] = J_s / (1 − α x_a).

As J_s/J tends to zero, the condition becomes

α(F_m) x_a = 1.

The current has dropped out. Since α rises strictly with F, one field F_m satisfies this condition. The zone is pinned at F_m, and the answer to the prediction is no. From here on J_s is set to zero.


PROBLEM 2. What is the breakdown voltage before space charge matters?

Find the drift field and the voltage V_B in the limit of vanishing current on the avalanche branch.

PREDICT: does the positive donor sheet raise or lower the field on its n⁺ side?

Solution

Integrate Poisson's equation across the sheet. Its charge per area is +q N_s, so F falls by q N_s/ε. At vanishing current the drift region has no charge, and its field is uniform:

F_d = F_m − q N_s/ε.

The model requires F_d > 0, so that the field drives electrons to the n⁺ contact all the way. The two rectangles under F(x) add up to

V_B = F_m x_a + F_d (W − x_a).

The sheet lowers the field. This step lets the avalanche zone sit at high field while the drift region stays below it.


PROBLEM 3. How does the current bend the drift field?

Electrons made in the zone enter the drift region with current density J. Find their charge density and the new field profile.

PREDICT: the electrons are negative. Moving from x_a towards W, does F now rise, fall or stay level? And which point of the profile stays put?

Solution

For electrons of density n moving at v_s, J = q n v_s. Hence

n = J/(q v_s) and ρ = −q n = −J/v_s.

The magnitude of the added charge density is J/v_s. It is uniform, because neither J nor v_s varies with x. Poisson's equation gives

dF/dx = +J/(ε v_s).

The field magnitude rises towards the n⁺ contact.

The slope alone does not fix the profile. One value of F is needed, and Problem 1 supplies it. The zone is pinned at F_m, and the donor sheet still takes off q N_s/ε, so the field just behind the sheet remains F_d. Therefore

F(x) = F_d + J (x − x_a)/(ε v_s), for x_a < x < W.

The profile pivots about its left end. Its largest value is at the n⁺ contact:

F(W) = F_d + J (W − x_a)/(ε v_s).


PROBLEM 4. How much extra voltage does this take?

Derive V as a function of I. Then express the slope through the transit time and the capacitance of the drift region.

PREDICT: if the drift region is made twice as long at fixed current, does the extra voltage grow by a factor 2 or 4?

Solution

The avalanche zone contributes F_m x_a, as before. The extra voltage is the area of the triangle added to the drift field. Its base is W − x_a and its height is J (W − x_a)/(ε v_s):

ΔV = J (W − x_a)² / (2 ε v_s).

Put J = I/A:

V = V_B + I R_sc, with R_sc = (W − x_a)² / (2 ε v_s A).

This is the space-charge resistance. Doubling the drift length multiplies it by 4: one factor 2 comes from the longer base, the other from the greater height.

A second route checks the factor 1/2. A thin slice of electrons at x has charge per area (J/v_s) dx. With the field at x_a held fixed, this slice raises F by J dx/(ε v_s) everywhere between x and W. It therefore adds (W − x) J dx/(ε v_s) to the voltage. Summing over slices,

ΔV = (J/(ε v_s)) ∫ (W − x) dx from x_a to W = J (W − x_a)²/(2 ε v_s),

as before.

Now define the transit time τ = (W − x_a)/v_s and the parallel-plate capacitance of the drift region C = ε A/(W − x_a). Direct substitution gives

R_sc = τ/(2C).

The electrons in transit carry a total charge of magnitude Q = I τ, so ΔV = Q/(2C). The factor 1/2 reflects where the charge sits: spread evenly, it lies on average half a drift length from the n⁺ contact.

PREDICT: suppose the drift region also has a fixed donor density N(x), fully ionised and depleted at every current considered. Does R_sc change?

It does not. The donors add the same term to dF/dx with and without current. That term belongs to V_B and cancels in V − V_B. Under the stated premises, R_sc depends on length, area, permittivity and velocity, and not on the doping profile.


PROBLEM 5. What does the charge inside the avalanche zone do?

Drop premise (e). Let holes in the zone also move at v_s, as the electrons do. Find the correction to R_sc to first order in J.

PREDICT: the zone holds electrons and holes. Does their charge cancel at each point, in total, or in neither sense?

Solution

At vanishing current the field is uniform in the zone and α x_a = 1. Problem 1 then gives

J_n = J x/x_a and J_p = J (1 − x/x_a).

The net mobile charge density is

ρ = (J_p − J_n)/v_s = (J/v_s)(1 − 2x/x_a).

It is positive near the p⁺ contact and negative near the drift region. It cancels in total, but at a single point only in the middle. Changes in the current profile caused by the altered field would affect ρ at second order in J, so they are dropped.

Write k = J/(ε v_s). Integrating Poisson's equation from x = 0,

F(x) = F(0) − k (x − x²/x_a).

The field returns to F(0) at x = x_a but sags in between.

PREDICT: the sag weakens ionisation. What must happen to F(0) to keep the avalanche going?

With a field that varies in the zone, the integration of Problem 1 gives the condition

∫ α(F) dx = 1, taken from 0 to x_a.

Set F(0) = F_m + s and expand α about F_m. To first order, the integral keeps its value if the mean change of field is zero:

s − (k/x_a) ∫ (x − x²/x_a) dx = s − k x_a/6 = 0.

So s = k x_a/6. The ends of the zone rise by this amount and its middle falls below F_m. Two consequences follow:

- The voltage across the zone is unchanged to first order, because the mean field is unchanged.
- The whole drift field is lifted by s, which adds s (W − x_a) to the voltage.

The corrected resistance, written R₁, is

R₁ = [(W − x_a)²/2 + x_a (W − x_a)/6] / (ε v_s A)
= R_sc [1 + x_a / (3 (W − x_a))].

The correction is positive and tends to zero as x_a/(W − x_a) tends to zero. The formula of Problem 4 is thus the thin-zone limit of this result.


PROBLEM 6. At what current must the picture fail?

Return to premise (e). Find the current density J_c at which the field at the n⁺ contact reaches F_m.

PREDICT: will J_c depend on the permittivity?

Solution

Set F(W) = F_m in the profile of Problem 3:

J_c (W − x_a)/(ε v_s) = F_m − F_d = q N_s/ε.

The permittivity cancels:

J_c = q N_s v_s/(W − x_a).

In words, the electrons in transit then carry as much charge per area as the donor sheet, with opposite sign. They undo the field step that the sheet created.

At J_c the ionisation coefficient at the n⁺ contact equals α(F_m) = 1/x_a, its value in the avalanche zone. Premise (a) is then contradicted. The linear law of Problem 4 therefore requires J < J_c. This condition is necessary; premise (a) remains a separate assumption below J_c.


PROBLEM 7. A GaAs Read diode

Apply the chain to a model GaAs diode held at 300 K and carrying 0.05 A. The static dielectric constant is ε_r = 12.87 (300 K, compiled value, Rakita 2019). The other parameters are assumed for the model:

- total depleted width W = 3000 nm
- avalanche zone x_a = 500 nm
- area A = 10⁻⁴ cm²
- saturation velocity v_s = 8 × 10⁶ cm/s
- pinned field F_m = 4 × 10⁵ V/cm
- donor sheet N_s = 2 × 10¹² cm⁻²

Find (a) the breakdown voltage, (b) the space-charge resistance and the voltage at this current, (c) whether J is below J_c, (d) the correction from the avalanche zone, and (e) the drift length that would halve R_sc.

PREDICT: with these dimensions, is the extra voltage closer to a few hundredths of V_B or to half of it?

Solution

(a) Breakdown voltage. The donor sheet lowers the field by q N_s/ε = 2.81 × 10⁵ V/cm. The drift field at vanishing current is

F_d = 1.19 × 10⁵ V/cm,

which is positive, as the model requires. The avalanche zone takes 20.00 V and the drift region takes 29.70 V. Together,

V_B = 49.70 V.

(b) Resistance and voltage. The drift length is W − x_a = 2500 nm. Then

R_sc = (W − x_a)²/(2 ε v_s A) = 34.3 Ω.

The current density is J = 500 A/cm², which corresponds to an electron density n = J/(q v_s) = 3.90 × 10¹⁴ cm⁻³ in the drift region. The extra voltage is

I R_sc = 1.71 V,

or 3.45 percent of V_B. The first option of the prediction is the right one.

The charge picture gives the same value. The transit time is τ = 3.13 × 10⁻¹¹ s and the drift capacitance is C = 4.56 × 10⁻¹³ F, so τ/(2C) = 34.3 Ω.

Half and twice the current give two more points on the line:

I (A) | I R_sc (V) | V (V)
0.0250 | 0.86 | 50.56
0.05 | 1.71 | 51.41
0.100 | 3.43 | 53.13

(c) Current limit. From Problem 6,

J_c = 1.03 × 10⁴ A/cm².

All three currents in the table lie below J_c A = 1.03 A. At the stated current of 0.05 A, the field at the n⁺ contact is F(W) = 1.33 × 10⁵ V/cm, still below F_m.

(d) Avalanche-zone charge. Under the premises of Problem 5, the resistance rises by x_a/(3(W − x_a)), which is 6.67 percent. The corrected value is

R₁ = 36.6 Ω.

(e) Halving the resistance. PREDICT: must the drift length be halved?

No. R_sc varies as the square of the drift length, so the length must shrink by a factor √2, to 1770 nm, with x_a, A and v_s unchanged. The transit time falls by the same factor √2. With F_m and N_s also unchanged, the breakdown voltage falls by F_d times the removed length, which is 8.70 V.

One last PREDICT: keep the original drift length and double the area instead. What happens to the extra voltage?

At fixed current I it halves, because R_sc is inversely proportional to A. At fixed current density J it does not change, because ΔV = J (W − x_a)²/(2 ε v_s) contains no area.

For this model diode, the avalanche branch in the approximation of Problem 4 is

V = 49.70 V + I × 34.3 Ω,

under premises (a) to (e) and for J < J_c.